Why many metal–fluoride bonds are stronger than the corresponding iodides

A metal atom M can hand an electron to a halogen atom X at a cost I_M − A, where I_M is the ionization energy of the metal and A the electron affinity of the halogen. Two opposite unit charges at distance R then attract. With k = e²/(4πε₀), which has the dimension energy times length, the one energy that k and R can form is k/R. Ionic and neutral configurations therefore differ in energy by

Δ = I_M − A − k/R.

If a coupling of strength V mixes them, the lowering of the ground state below the neutral configuration can depend on Δ and V alone, so it must have the form

G = V g(Δ/V).

The sign of the coupling cannot matter, because reversing the sign of one basis state reverses it; V is taken positive. Affinity and Coulomb attraction thus enter G through the same sum, A + k/R. To compare a fluoride with an iodide of the same metal is first of all to ask which part of this sum changes more.

**The two configurations**

The bond energy D is measured from the minimum of the energy curve to neutral atoms, without zero-point energy. The neutral configuration M + X is conventionally called covalent. For strontium the name needs care: Sr(5s²) + X is not itself an electron-pair bond, and binding arises mainly because Sr⁺ + X⁻ falls below it in energy at short distance; mixing of the two adds a smaller gain.

Take the two configurations as orthogonal, with point charges in the ionic one, and give both the same short-range repulsion W. With separated neutral atoms as the zero of energy, the Hamiltonian has the rows

(W, −V) and (−V, W + Δ).

Write an eigenvalue as E = W + ε. The determinant condition is

(−ε)(Δ − ε) − V² = 0, or ε² − Δε − V² = 0.

Its lower root is

ε = (Δ − S)/2, with S = √(Δ² + 4V²),

so the stabilization, counted positive, is

G = −ε = (S − Δ)/2.

This has the form required above. To find the ionic weight w, let c_n and c_i be the neutral and ionic amplitudes. The first row gives −εc_n − Vc_i = 0, hence c_i/c_n = G/V, and

w = G²/(G² + V²).

Putting ε = −G into the quadratic gives V² = G² + ΔG. The denominator is then G(2G + Δ) = GS, so

w = G/S = (1 − Δ/S)/2.

Differentiating G at fixed V, with dS/dΔ = Δ/S, gives

∂G/∂Δ = (Δ/S − 1)/2 = −w.

One extra electronvolt of affinity or of Coulomb attraction therefore deepens G at the rate w. Both act in proportion to the ionic character of the bond.

**The price of a short bond**

Attraction alone would pull the ions together without limit. Let the repulsion be W = B exp(−R/ρ), and let the coupling decay as exp(−R/λ). The bond length Rₑ is an input, and B is chosen so that the curve is stationary there. The model does not predict why a fluoride is shorter; it works out what the shorter length does.

The ingredients of the slope are

dΔ/dR = k/R², dV/dR = −V/λ, ∂G/∂V = 2V/S, dW/dR = −W/ρ.

Since E = W − G,

dE/dR = −W/ρ + wk/R² + 2V²/(Sλ).

Setting this to zero at Rₑ gives the repulsion energy, and with it the bond energy:

W = ρ[wk/Rₑ² + 2V²/(Sλ)],

D = G − W.

Here V is the coupling at Rₑ. Stationarity alone does not guarantee a minimum; that is tested below. The curve is also not meant for very small R, where −k/R diverges while the exponential wall stays finite.

**What separates fluoride from iodide**

Let subscripts F and I denote the two halides. Keep the metal the same, and give both bonds the same V at their own bond lengths. I_M then cancels from the difference of the gaps:

Δ_I − Δ_F = (A_F − A_I) + k(1/R_F − 1/R_I).

Integrating ∂G/∂Δ = −w between the two gaps gives

G_F − G_I = ∫ w dΔ (from Δ_F to Δ_I) = w̄(Δ_I − Δ_F),

where w̄ is the average of w over that interval. Subtracting the repulsions,

D_F − D_I = w̄(A_F − A_I) + w̄k(1/R_F − 1/R_I) − (W_F − W_I).

Within the model, and for equal V, this is an identity. The fluoride is stronger when the first two terms together exceed its extra repulsion.

**Strontium fluoride and iodide**

The gas-phase diatomics SrF and SrI supply an example. An unrestricted second-order perturbation calculation (UMP2) in a def2-SVP basis, with effective core potentials and added diffuse halogen functions, gives I_M = 5.408 eV, A_F = 3.416 eV, A_I = 3.003 eV, R_F = 0.2141 nm and R_I = 0.3038 nm. These inputs are not converged in the basis. With def2-TZVP and the same diffuse functions they become I_M = 5.51 eV, A_F = 3.45 eV, A_I = 3.22 eV, R_F ≈ 0.2125 nm and R_I ≈ 0.3025 nm, so the affinity difference falls from 0.41 to 0.23 eV (0.28 eV with def2-QZVP and diffuse functions) while the Coulomb difference moves only from 1.99 to 2.02 eV. The extra digits are kept below only so that the arithmetic can be followed. The remaining parameters are round choices, not fitted to strontium: V = 1 eV at each bond length, ρ = 0.033 nm and λ = 0.10 nm.

For the fluoride, k/R = 1.43996/0.2141 = 6.73 eV, and

Δ = 5.408 − 3.416 − 6.725 = −4.73 eV,

S = √(4.733² + 4) = 5.14 eV,

G = (5.138 + 4.733)/2 = 4.94 eV,

w = 4.936/5.138 = 0.96.

The two inward forces are wk/R² = 30.2 eV/nm and 2V²/(Sλ) = 3.9 eV/nm. Hence

W = 0.033 × (30.2 + 3.9) = 1.12 eV,

D = 4.94 − 1.12 = 3.81 eV,

where the last digit follows from the unrounded values.

For the iodide, k/R = 4.74 eV, Δ = −2.34 eV, S = 3.08 eV, G = 2.71 eV and w = 0.88. The forces are 13.7 and 6.5 eV/nm, so W = 0.67 eV and D = 2.04 eV.

Both stationary points were tested by minimizing the lowest matrix eigenvalue numerically between 0.8Rₑ and 1.5Rₑ. The minimum lay within 10⁻⁵ nm of the input length, and its depth within 10⁻⁶ eV of the formula.

The affinities differ by 0.41 eV, the Coulomb energies by 1.99 eV. With w̄ = 0.930 the balance is

D_F − D_I = 0.38 + 1.85 − 0.46 = 1.77 eV (171 kJ/mol).

The shorter bond costs 0.46 eV in extra repulsion but gains 1.85 eV in weighted Coulomb energy.

Changing one property at a time, with the repulsion refixed each time, gives the same ranking. An iodide given the affinity of fluorine gains 0.38 eV; an iodide given the bond length of the fluoride gains 1.38 eV. Conversely, with R_F held fixed, the affinity of fluorine could fall from 3.42 to 1.54 eV, well below that of iodine, before the two bonds became equal.

The order does not hinge on the chosen V and ρ. With λ kept at 0.10 nm, sampling V from 0.5 to 1.5 eV, equal in both halides, and ρ from 0.025 to 0.040 nm leaves the difference between 1.60 and 1.97 eV.

**The ionic limit**

When Δ is negative and |Δ| is much larger than V, S tends to |Δ|, w tends to 1 and the coupling terms vanish. Then

G → k/R + A − I_M,

W → ρk/R²,

D → (k/R)(1 − ρ/R) + A − I_M.

This gives 3.70 eV for SrF and 1.82 eV for SrI, close to the full model values of 3.81 and 2.04 eV. The coupling matters more for the iodide, whose gap is smaller. In this limit, at fixed A and ρ,

dD/dR = −(k/R²)(1 − 2ρ/R).

Shortening the bond therefore strengthens it as long as R > 2ρ = 0.066 nm, which both molecules satisfy by a wide margin. The derivative compares different bonds, each with its own repulsive wall; it does not describe squeezing one molecule away from its minimum.

**When the order can reverse**

In the opposite limit, Δ positive and much larger than V, expanding the square root gives

S ≈ Δ + 2V²/Δ,

G ≈ V²/Δ,

w ≈ V²/Δ².

The ionic weight is now small, so the Coulomb advantage is mostly switched off, while G grows as V². A larger coupling in the iodide can then outweigh the shorter fluoride bond. The repulsion is of the same order in V, W ≈ ρ[V²k/(Δ²R²) + 2V²/(Δλ)], so that D ≈ (V²/Δ)[1 − 2ρ/λ − ρk/(ΔR²)]. The last term is larger for the fluoride, with its smaller R and smaller Δ, and it can reverse the order even at equal coupling.

The approach to this regime can be followed by raising I_M to 9 eV, with affinities and bond lengths held at the values above. The gaps become

Δ_F = 9 − 3.416 − 6.725 = −1.14 eV,

Δ_I = 9 − 3.003 − 4.740 = +1.26 eV.

The fluoride still has the ionic configuration lower, but the iodide does not. With the fluoride coupling kept at 1 eV, an iodide coupling of 2.00 eV makes the bonds equal. With the strontium ionization energy, the same reversal needs 4.12 eV. At still higher ionization energy no larger coupling is needed: with V = 1 eV in both halides the iodide is the stronger bond from I_M ≈ 10.5 eV to about 20 eV, though both bonds are then weaker than 0.1 eV (0.04 eV for the fluoride and 0.07 eV for the iodide at 11 eV). These are thresholds of the model, not couplings computed for real compounds. Within the model, the lead of the fluoride is best protected where ionization is cheap and the bond is largely ionic.

**How far the model can be trusted**

The UMP2 bond energies are 5.48 eV for SrF and 3.00 eV for SrI. Their difference, 2.48 eV, confirms the order independently of the two-state formula. These values shift by 0.1 to 0.2 eV with the basis: def2-TZVP gives about 5.39 and 3.10 eV, a difference of 2.28 eV, and its inputs lower the model difference from 1.77 to 1.62 eV. The model recovers about 70% of that difference and underestimates the individual bonds by 1.67 and 0.96 eV, about 30% of each reference value. It serves to explain the trend, not to supply bond energies.

The molecular calculation is consistent with the ionic picture, though it does not prove it. In the neutral configuration the unpaired electron sits on the halogen; in the ionic one it sits on strontium. The unrestricted Hartree–Fock (Mulliken) spin population on Sr is 1.02 in SrF and 0.95 in SrI; in a def2-TZVP basis it is 1.00 in both, so only its closeness to one is significant. This rules out the neutral configuration of the model as the dominant one. It does not by itself establish an ionic bond, because a covalent bond formed by a promoted Sr atom would also leave an unpaired electron on the metal. Such a population is not a probability, and it can slightly exceed one.

A large omission is the finite size of the Sr⁺ electron cloud and its response to the halide ion. A unit negative point charge placed at the halogen position penetrates the electron cloud, which adds 0.63 eV of attraction at the fluoride distance and 0.07 eV at the iodide distance. Polarization of Sr⁺ lowers the energy by a further 1.53 and 0.77 eV (1.57 and 0.79 eV in a def2-QZVP basis). These Hartree–Fock estimates cannot simply be added to D, because the repulsion would have to be refixed and a real halide ion is not a point. Both effects on Sr⁺ favour the shorter bond. Polarization of the halide ion is also omitted. The larger iodide ion is more easily polarized, but it also sits farther from the metal charge. These two influences oppose each other, and their net effect on the difference is not determined here.

The reference has limits too. Its basis is small, basis-set superposition is uncorrected, and higher correlation and spin–orbit coupling are absent. The last matters for atomic iodine. Its four lower and two upper fine-structure states keep their average energy, so a splitting δ lowers the ground level by δ/3. For a rough splitting of 0.9 eV this is 0.3 eV. If spin–orbit effects in the molecule are neglected, the iodide bond weakens by that amount and the difference between the two bond energies widens.

For precursor chemistry, the difference is large beside the thermal energy at 600 K, 0.05 eV. That does not make it a decomposition temperature or a rate. A precursor may carry several ligands, associate, or react at a surface; the energy to remove one ligand then depends on the fragments left behind. Where the metal–halogen bond remains largely ionic, a closer charge and a larger repulsion can still be expected to compete, but their balance has to be computed for the precursor and fragments concerned. The main values obtained with the def2-SVP inputs are in the numerical output below.

Numbers as computed

```
Reference: UMP2/def2-SVP, ECPs, added diffuse halogen functions
Coulomb constant k = 1.43996 eV nm
Sr ionization energy = 5.408 eV
Model: V = 1.00 eV, rho = 0.033 nm, lambda = 0.10 nm
SrF: affinity of F = 3.416 eV
SrF: bond length = 0.2141 nm
SrF: k/R = 6.725 eV
SrF: crossing radius = 0.723 nm
SrF: ionic-neutral gap = -4.733 eV
SrF: ionic weight = 0.961 (no unit)
SrF: stabilization G = 4.936 eV
SrF: repulsion W = 1.124 eV
SrF: model D = 3.812 eV
SrF: UMP2 D = 5.478 eV
SrF: UMP2 minus model D = 1.666 eV
SrF: UHF spin population on Sr = 1.023 electron
SrF: Sr+ penetration attraction = 0.627 eV
SrF: Sr+ polarization lowering = 1.533 eV
SrI: affinity of I = 3.003 eV
SrI: bond length = 0.3038 nm
SrI: k/R = 4.740 eV
SrI: crossing radius = 0.599 nm
SrI: ionic-neutral gap = -2.336 eV
SrI: ionic weight = 0.880 (no unit)
SrI: stabilization G = 2.705 eV
SrI: repulsion W = 0.668 eV
SrI: model D = 2.038 eV
SrI: UMP2 D = 3.001 eV
SrI: UMP2 minus model D = 0.964 eV
SrI: UHF spin population on Sr = 0.946 electron
SrI: Sr+ penetration attraction = 0.071 eV
SrI: Sr+ polarization lowering = 0.771 eV
Affinity difference, F minus I = 0.413 eV
Coulomb difference, F minus I = 1.985 eV
Mean ionic weight = 0.9303 (no unit)
Weighted affinity contribution = 0.384 eV
Weighted Coulomb contribution = 1.847 eV
Extra repulsion in fluoride = 0.456 eV
Model D difference = 1.774 eV = 171 kJ/mol
UMP2 D difference = 2.477 eV
Iodide changed only to F affinity: D change = 0.376 eV
Iodide changed only to F length: D change = 1.376 eV
F affinity that would equalize D = 1.537 eV
Iodide V that equalizes D, Sr input = 4.116 eV
Iodide V that equalizes D, I = 9 eV = 2.004 eV
Sensitivity scan: V = 0.5 to 1.5 eV, rho = 0.025 to 0.040 nm
D difference in scan = 1.597 to 1.968 eV
Rough iodine fine-structure splitting = 0.9 eV
Iodine atom spin-orbit lowering = 0.3 eV
Thermal energy kT at 600 K = 0.052 eV
```
